\section*{Why a c-Axis Superlattice Suppresses Electron Ionization: A Model for 4H-SiC}

\section{The question}

An electron in a strong field can gain enough energy to create an electron--hole pair. In 4H-SiC this impact ionization is much weaker when electrons are driven along the hexagonal $c$ axis than when they are driven in the basal plane. The layer stacking forms a natural superlattice along $c$. How can such a superlattice hold back ionization, although the field keeps doing work and collisions keep redistributing energy?

Narrow minibands are one part of the answer. The minigaps between them must also be wide enough to stop field-induced tunnelling, because a narrow minigap leaks. Even then, if the minibands are wider than the phonon energy, ionization is delayed, not forbidden. The model below shows why. Its parameters are round values, not a fit to the bands of 4H-SiC. In the main example, for instance, the mass along $c$ at the band bottom is 1.4 electron masses, about four times the value of about 0.33 reported for the material.

\section{Which minigaps the stacking allows}

Let $c$ be the lattice period along the axis and $k$ the wave number in that direction. The crystal has a screw operation $S$, a half turn about $c$ combined with a shift by $c/2$. Neglect spin--orbit coupling, so that time reversal $T$ satisfies $T^2=1$. The product $A=ST$ is antiunitary. It preserves the in-plane wave vector, since $S$ and $T$ each reverse it, and it sends $k$ to $-k$.

At $k=\pi/c$ the wave numbers $k$ and $-k$ are equivalent. Two half turns are the identity, so $A^2$ is a translation by $c$, which equals $-1$ on these states. Antiunitarity means $\langle Au|Av\rangle=\langle v|u\rangle$. With $u=A\psi$ and $v=\psi$,
\begin{equation}
\langle\psi|A\psi\rangle=\langle A^2\psi|A\psi\rangle=-\langle\psi|A\psi\rangle=0 .
\end{equation}
Thus $\psi$ and $A\psi$ are different states of equal energy. The bands stick together at this zone face, and no minigap opens there. The relevant repeat length is therefore $d=c/2$, and the first minigap can open at $k=\pi/d$.

The simplest chain with this repeat length has site spacing $d/2$, hopping $-t$ with $t>0$, and alternating site energies $\pm\Delta/2$. A Bloch state obeys
\begin{equation}
H(k)=\begin{pmatrix}\Delta/2&-2t\cos(kd/2)\\-2t\cos(kd/2)&-\Delta/2\end{pmatrix},
\end{equation}
because each site has neighbours at $\pm d/2$. Measured from the bottom of the lower miniband, the eigenvalues are
\begin{equation}
\varepsilon_\pm(k)=\varepsilon_0\pm\sqrt{\frac{\Delta^2}{4}+4t^2\cos^2\frac{kd}{2}},
\qquad \varepsilon_0=\sqrt{\frac{\Delta^2}{4}+4t^2}.
\end{equation}
Both minibands have width $W=\varepsilon_0-\Delta/2$, and the minigap between them is $\Delta$. If $\Delta=0$, they join into one unfolded band of width $4t$.

Motion across the axis is taken as parabolic and separable, so the total energy is
\begin{equation}
E=\varepsilon_\pm(k)+\frac{p^2}{2m_t},
\end{equation}
with transverse momentum $p$ and mass $m_t$.

\section{What the field can do in one flight}

Let $e>0$, let $F$ be the field magnitude, and let $z$ point along the force. Between collisions $\hbar\dot k=eF$. With $v=\hbar^{-1}d\varepsilon/dk$,
\begin{equation}
\dot\varepsilon=\frac{d\varepsilon}{dk}\,\dot k=eFv,
\end{equation}
so the energy gained is $eF$ times the distance moved. If the electron stays in its miniband, a flight of duration $s$ gives
\begin{equation}
g=\varepsilon(k+eFs/\hbar)-\varepsilon(k),\qquad |g|\le W .
\label{gain}
\end{equation}
A longer flight does not raise this bound. At the miniband edge the electron is Bragg reflected, moves back against the force and returns the energy.

The bound fails if the electron tunnels through the minigap. Near $k=\pi/d$ the two states that would cross at $\Delta=0$ have energies $\pm2t\cos(kd/2)$, apart from a constant. Their separation changes at the rate
\begin{equation}
\beta=(2td)\,\dot k=\frac{2td\,eF}{\hbar},
\end{equation}
and they are coupled by $\Delta/2$. Count time $s$ from the crossing. After removal of the phases due to the uncoupled energies $\pm\beta s/2$, the amplitudes $a$ and $b$ obey
\begin{equation}
i\hbar\dot a=\frac{\Delta}{2}\,b\,e^{i\beta s^2/2\hbar},\qquad
i\hbar\dot b=\frac{\Delta}{2}\,a\,e^{-i\beta s^2/2\hbar}.
\end{equation}
Differentiating the first equation and eliminating $b$ gives
\begin{equation}
\ddot a-\frac{i\beta s}{\hbar}\dot a+\frac{\Delta^2}{4\hbar^2}a=0 .
\end{equation}
At large $|s|$ one solution varies slowly. Dropping $\ddot a$ gives $\dot a/a=-iq/s$, hence $a\propto s^{-iq}$ with $q=\Delta^2/(4\hbar\beta)$. The other solution behaves as $e^{i\beta s^2/2\hbar}/s$, up to a power with imaginary exponent.

An electron that starts with $b=0$ is on the slow solution at $s\to-\infty$. Continue it to $s\to+\infty$ along a large arc in the upper half plane. In the first half of the arc the other solution would be exponentially large, but it is absent. In the second half it is exponentially small, and on the positive axis it contributes only a term of order $1/s$. The slow solution therefore gives the final amplitude. As the argument of $s$ falls from $\pi$ to $0$, $|s^{-iq}|$ is multiplied by $e^{-\pi q}$. The probability of crossing the minigap is the square of this factor:
\begin{equation}
P=e^{-2\pi q}=\exp\!\left(-\frac{\pi\Delta^2}{4td\,eF}\right).
\label{zener}
\end{equation}
This holds for one crossing with linearized bands. A small $\Delta$ gives $P\to1$: the electron passes through and follows the wide unfolded band. A narrow minigap therefore does not confine the energy gain.

\section{Why collisions do not restore ordinary heating}

A bound on one flight is not yet a bound on the total energy. A collision can turn miniband energy into transverse energy, after which the field can supply more. The question is whether this produces a steady upward drift.

Assume that each collision emits one phonon of energy $\hbar\omega$, with the same matrix element for all final states, and neglect phonon absorption, which requires $k_BT\ll\hbar\omega$. The rate into a given $k$ is proportional to
\begin{equation}
\int\!\frac{d^2p}{(2\pi\hbar)^2}\,
\delta\!\left(E-\hbar\omega-\varepsilon(k)-\frac{p^2}{2m_t}\right)
=\frac{m_t}{2\pi\hbar^2},
\end{equation}
if $E-\hbar\omega>\varepsilon(k)$, and is zero otherwise. The value follows from $d^2p=2\pi m_t\,d(p^2/2m_t)$. It does not depend on $k$. Once every miniband state is accessible, a collision makes $k$ uniform over the zone and the collision rate is a constant $1/\tau$. The next flight then has mean gain
\begin{equation}
\langle g\rangle=\left\langle\varepsilon(k+eFs/\hbar)\right\rangle-\langle\varepsilon(k)\rangle=0,
\end{equation}
since shifting a periodic function does not change its average. As many electrons start where the field will lower their energy as where it will raise it.

An in-plane field acts differently. On the parabolic band the gain is $\mathbf p\cdot e\mathbf F s/m_t+(eFs)^2/2m_t$. Random directions remove the first term, and $\langle s^2\rangle=2\tau^2$ for exponentially distributed flights, which leaves a mean gain $(eF\tau)^2/m_t>0$. If this gain exceeds the phonon loss $\hbar\omega$, a hot electron is heated systematically in the plane. In the example below the gain is 0.99 eV and the loss 0.1 eV. Along $c$ a hot electron only diffuses in energy, while phonons pull it down.

To find the diffusion, write $\varepsilon(k)=\sum_n\varepsilon_ne^{inkd}$ and $x=eFd\tau/\hbar$. Averaging $g^2$ over $k$ gives $2\sum_n|\varepsilon_n|^2[1-\cos(nxs/\tau)]$. The average of the cosine over flight times is $1/(1+n^2x^2)$, so
\begin{equation}
\sigma^2=\langle g^2\rangle=2\sum_n|\varepsilon_n|^2\frac{n^2x^2}{1+n^2x^2}.
\end{equation}
For a nearly sinusoidal miniband $|\varepsilon_{\pm1}|\simeq W/4$ dominates, and
\begin{equation}
\sigma^2\simeq\frac{W^2}{4}\frac{x^2}{1+x^2}.
\label{sigma}
\end{equation}

\section{The formula for the hot tail}

Let $f(E)$ be the energy distribution just after a collision, well above both minibands, without tunnelling and without ionization. An electron that ends at $E$ after gaining $g$ and losing $\hbar\omega$ began at $E+\hbar\omega-g$. Hence
\begin{equation}
f(E)=\left\langle f(E+\hbar\omega-g)\right\rangle .
\end{equation}
Inserting $f\propto e^{-\lambda E}$ gives
\begin{equation}
M(\lambda)\,e^{-\lambda\hbar\omega}=1,\qquad M(\lambda)=\langle e^{\lambda g}\rangle .
\label{tail}
\end{equation}
The function $\ln M$ is convex and has zero value and zero slope at $\lambda=0$. At large $\lambda$ its slope approaches the largest gain, $W$. It therefore meets the line $\lambda\hbar\omega$ at one positive $\lambda$ if $W>\hbar\omega$. If $W<\hbar\omega$, no flight within a miniband repays the next phonon, and there is no such tail.

Let $A_n$ and $B_n$ be the Fourier coefficients of $e^{\lambda\varepsilon}$ and $e^{-\lambda\varepsilon}$. The average over $k$ pairs $A_n$ with $B_{-n}=B_n^*$, and the average over flight times gives
\begin{equation}
M(\lambda)=\sum_n\frac{A_nB_n^*}{1-inx}.
\label{moment}
\end{equation}
The upper miniband is the lower one turned upside down, $\varepsilon_+=2\varepsilon_0-\varepsilon_-$. This exchanges $A_n$ and $B_n$ apart from constants that cancel. Both sets are real because $\varepsilon$ is even in $k$, so $M$ is the same for both minibands.

For small $\lambda$, $M\simeq1+\lambda^2\sigma^2/2$ and $\ln M\simeq\lambda^2\sigma^2/2$. With (\ref{sigma}),
\begin{equation}
\lambda\simeq\frac{2\hbar\omega}{\sigma^2}\simeq\frac{8\hbar\omega}{W^2}\,\frac{1+x^2}{x^2}.
\label{estimate}
\end{equation}
The estimate fails in weak fields and as $W$ approaches $\hbar\omega$, because $\lambda$ then becomes too large for the expansion. Where it holds, it shows what a narrow miniband does: at fixed $x$ the exponent that cuts off hot electrons grows as $1/W^2$. A stronger field lowers the exponent, but in strong fields it levels off near $8\hbar\omega/W^2$, because an electron that runs through many Bloch oscillations gains no more than one that runs through a few. The full equation also levels off, at a slightly different value found by setting $M=A_0B_0$. The floor belongs to the model without tunnelling. At a fixed $\Delta$, (\ref{zener}) eventually opens the minigap as $F$ increases.

\section{The numbers}

Take $d=0.5$ nm, $t=0.5$ eV, $\Delta=1$ eV, $\hbar\omega=0.1$ eV, $\tau=5$ fs, $m_t=0.4$ electron masses and $F=3$ MV/cm. Then
\begin{align}
W&=\sqrt{0.25+1}-0.5=0.618\ \text{eV},\\
eFd&=0.150\ \text{eV},\qquad x=1.14,\\
P&=\exp\!\left(-\frac{\pi\times1^2}{4\times0.5\times0.150}\right)=2.8\times10^{-5}.
\end{align}
The unfolded band would be $4t=2$ eV wide. A wave packet propagated through one Bloch period, by diagonalizing a 400-site chain in the field, transfers $4.4\times10^{-5}$ of its weight to the upper miniband. This is about 1.5 times the linear-crossing value, so the formula gives only the order of magnitude here. For $\Delta=0.4$ eV the packet and the formula both give 0.19, so that minigap leaks strongly.

The Fourier sum gives $\sigma^2=0.0527\ \text{eV}^2$, and the estimate is
\begin{equation}
\lambda\simeq\frac{2\times0.1}{0.0527}=3.8\ \text{eV}^{-1}.
\end{equation}
Solving (\ref{tail}) numerically gives $3.74\ \text{eV}^{-1}$. For the unfolded band, with width $4t$, repeat length $d/2$ and hence $x/2$ in place of $x$, the root is $0.79\ \text{eV}^{-1}$. Doubling the field with tunnelling excluded lowers the miniband exponent to $2.61\ \text{eV}^{-1}$; its infinite-field floor is $2.21\ \text{eV}^{-1}$. These roots neglect phonon absorption. Including it with the equilibrium phonon occupation lowers $3.74$ to $3.52\ \text{eV}^{-1}$ at 300 K and to $2.88\ \text{eV}^{-1}$ at 500 K.

The ionization coefficient $\alpha$, the number of ionizations per unit length along the field, also depends on the energies below the tail, where some final states are closed. It was computed by Monte Carlo simulation. Collisions are attempted at the rate $1/\tau$ and rejected when the chosen final state is inaccessible. The electron crosses the minigap with probability $P$ at each encounter, and successive crossings are treated as incoherent. This rule assumes that each crossing is completed. At $\Delta=1$ eV a crossing lasts about $\Delta/\beta=4.4$ fs. Only about 37\% of the attempts are accepted, so the mean time between actual collisions is about 13 fs, and a sizeable share of crossings is interrupted while the two minibands are still mixed. The rule ignores this; how much it can matter is shown below. If the electron's energy is at least $E_i=3.5$ eV at an attempted collision, it ionizes and restarts at the band bottom. Since the field energy is $eF$ times the distance moved,
\begin{equation}
\alpha=\frac{eF}{U},
\end{equation}
where $U$ is the mean energy supplied by the field per ionization. Along $c$ the simulation gives $U=1.78\times10^3$ eV, so
\begin{equation}
\alpha_c=\frac{3.0\times10^6\ \text{eV/cm}}{1.78\times10^3\ \text{eV}}
\simeq1.7\times10^3\ \text{cm}^{-1}.
\end{equation}
Nearly all of $U$ goes into phonons, about $1.8\times10^4$ of them per ionization. The run contains 223 ionizations, which implies a statistical uncertainty of about 7\% if they are independent. With the field in the plane, $U=6.9$ eV and $\alpha=4.3\times10^5\ \text{cm}^{-1}$, larger by a factor of about 260.

These values use the rule of completed crossings. Suppose instead that the two-band Schr\"odinger equation is followed through each flight, and that every attempted collision finds the electron in either miniband with the resulting quantum probability. Then $\alpha_c$ rises to about $5.9\times10^3\ \text{cm}^{-1}$ and the anisotropy falls to about 70. If attempts that are closed to both minibands leave the superposition intact, the values are about $5\times10^3\ \text{cm}^{-1}$ and 85. This procedure treats a collision as instantaneous. The upper-band weight in mid-crossing, up to $7\times10^{-3}$, is mostly a reversible admixture that carries the phase of the lower band, and a collision that resolves energy to better than $\Delta$ would find far less of it at the upper-band energy. These values therefore show the sensitivity of the result and are not an established correction. The suppression survives, but its size depends on how interrupted crossings are treated. The comparisons below keep the simpler rule unless stated otherwise.

\section{Which feature causes the suppression?}

Changing the minigap at fixed $t$ and $F=3$ MV/cm gives the following $c$-axis coefficients.

\begin{center}
\begin{tabular}{cc}
$\Delta$ (eV) & $\alpha_c$ (cm$^{-1}$)\\
0 & $3.6\times10^5$\\
0.2 & $3.0\times10^5$\\
0.5 & $6.9\times10^4$\\
1.0 & $1.7\times10^3$
\end{tabular}
\end{center}

The 0.2 eV minigap hardly matters; the 1 eV minigap lowers $\alpha_c$ by a factor of about 215 relative to no minigap. But increasing $\Delta$ also narrows the minibands, so this comparison changes two things together.

A second comparison separates them. Keep the minibands of the $\Delta=1$ eV case, but force the electron through the minigap at every encounter, $P=1$. This is a deliberately artificial process: the field supplies $\Delta$ at the crossing without any added flight time. The coefficient rises to $5.2\times10^5\ \text{cm}^{-1}$, about 310 times the blocked value. With passage forced, the field can carry the electron through both minibands and the minigap, a span of $2W+\Delta=2.24$ eV. Narrow minibands alone therefore do not suppress ionization in this model; passage between them must also be blocked.

Setting $P=0$ instead gives $1.5\times10^3\ \text{cm}^{-1}$ from 194 ionizations. The difference from $1.7\times10^3$ is not resolved within the statistical uncertainty. The remaining ionization does not need tunnelling: collisions build up transverse energy and can also scatter an electron into the upper miniband once $E-\hbar\omega$ exceeds $W+\Delta=1.62$ eV.

At 5 MV/cm the $c$-axis coefficient is $2.1\times10^4\ \text{cm}^{-1}$ and the in-plane value is $4.9\times10^5\ \text{cm}^{-1}$. Their ratio has fallen to about 24. A stronger field both widens the energy diffusion and raises $P$; these two runs do not separate the effects. If interrupted crossings are followed as described above, the $c$-axis value at 5 MV/cm is about $7\times10^4\ \text{cm}^{-1}$ and the ratio only about 7, with a spread of about 15\% between the two treatments of rejected attempts. This field lies above the breakdown fields of 2 to 3 MV/cm usually quoted for 4H-SiC and serves only to show the trend.

\section{Where the explanation can fail}

The argument needs $W>\hbar\omega$ for the stated tail, small $P$ for confinement, and a miniband narrow enough that the tail has fallen to a small value at the threshold. It also uses separable motion and a parabolic band across the axis, which together make $k$ uniform after a collision. If $\varepsilon(k)$ changes strongly with transverse momentum, or if collisions favour particular values of $k$, the mean gain after a collision need not vanish. Further bands may open other routes to high energy.

The treatment of collisions becomes doubtful for $x\gg1$, when Bloch oscillations are completed between collisions and the spectrum forms a resolved Wannier--Stark ladder. The example has $x\simeq1$ for electrons above both minibands. Most electrons are colder and collide less often: their mean free time of about 13 fs corresponds to $x\simeq3$ at 3 MV/cm, which is already entering that regime. The lifetime broadening is about 0.05 eV on average and $\hbar/\tau=0.13$ eV for hot electrons, comparable to or larger than the phonon energy, so collisions that conserve energy sharply are an idealization. The unbounded parabolic band in the plane affects the anisotropy by an amount not tested here, and the sharp threshold simplifies pair creation. The coefficients therefore describe relative suppression in a model, not the breakdown field of a 4H-SiC device. Whether this mechanism accounts for the anisotropy of the material, and how much of it, must be decided with its calculated bands, minigaps and scattering rates.
